\section*{Schmid factors and glide in c-plane wurtzite films under equibiaxial stress}

\section*{Problem}

A wurtzite film is grown with its basal plane parallel to a flat, traction-free surface. Misfit with the substrate gives it the same normal stress $\sigma$ along every in-plane direction. Its axial ratio is $r=c/a=1.626$.

(a) Find the Schmid factors of ordinary basal slip, $\{0001\}\langle11\bar20\rangle$, and of second-order pyramidal slip, $\{11\bar22\}\langle11\bar23\rangle$.

(b) The film is GaN with $a=0.319$ nm, thickness $h=50$ nm and in-plane strain $\varepsilon=-0.70\,\%$, held coherently on a relaxed nitride template. Find the resolved shear stresses and the force that drives a dislocation through the film.

(c) Estimate the thickness above which pyramidal glide can lower the energy. Does basal glide have such a thickness?

Let $\mathbf n$ be the unit normal of a slip plane, $\mathbf s$ the unit slip direction and $\mathsf S$ the stress tensor. The Schmid factor is defined here by
\begin{equation}
m=\frac{|\mathbf n\cdot\mathsf S\,\mathbf s|}{|\sigma|}.
\label{def}
\end{equation}
The reference stress $\sigma$ is the normal stress along one in-plane direction, not the sum of two. Tension is positive.

\section*{A tempting solution}

\subsection*{The geometry}

Let $\mathbf k$ be the unit vector along the $c$ axis and take
\[
\mathbf a_1=a(1,0,0),\qquad \mathbf a_2=a\left(-\tfrac12,\tfrac{\sqrt3}{2},0\right),\qquad \mathbf c=c\,\mathbf k .
\]
The reciprocal vectors, defined by $\mathbf a_i^*\cdot\mathbf a_j=\delta_{ij}$, are
\[
\mathbf a_1^*=\frac1a\left(1,\tfrac1{\sqrt3},0\right),\qquad
\mathbf a_2^*=\frac1a\left(0,\tfrac2{\sqrt3},0\right),\qquad
\mathbf c^*=\frac{\mathbf k}{c}.
\]
In three-index notation the plane $(11\bar22)$ is $(112)$. With the unit vector $\mathbf e=(\tfrac12,\tfrac{\sqrt3}{2},0)$, its normal is parallel to
\[
\mathbf a_1^*+\mathbf a_2^*+2\mathbf c^*
=\frac1a(1,\sqrt3,0)+\frac{2\mathbf k}{c}
=2\left(\frac{\mathbf e}{a}+\frac{\mathbf k}{c}\right).
\]
Multiplication by $c/2$ and normalization give
\begin{equation}
\mathbf n=\frac{r\,\mathbf e+\mathbf k}{\sqrt{1+r^2}}.
\label{n}
\end{equation}
The angle $\theta$ between this plane and the basal plane equals the angle between their normals, so $\tan\theta=r$ and $\theta=58.41^\circ$.

The Burgers vector is a shortest in-plane lattice vector plus $\mathbf c$, that is, $u\mathbf a_1+v\mathbf a_2+\mathbf c$. It lies in $(112)$ if $u+v+2=0$. The six shortest in-plane vectors have $(u,v)=\pm(1,0),\pm(0,1),\pm(1,1)$, and of these only $(-1,-1)$ satisfies the condition. Since $\mathbf a_1+\mathbf a_2=a\mathbf e$,
\begin{equation}
\mathbf b=-a\mathbf e+c\mathbf k,\qquad b=\sqrt{a^2+c^2},\qquad
\mathbf s=\frac{-\mathbf e+r\mathbf k}{\sqrt{1+r^2}}.
\label{s}
\end{equation}
Indeed $\mathbf n\cdot\mathbf s\propto -r+r=0$.

\subsection*{The averaging argument}

For a single tension along a unit vector $\mathbf l$, the Schmid factor is $|(\mathbf n\cdot\mathbf l)(\mathbf s\cdot\mathbf l)|$. Let $\mathbf l$ lie in the film plane at an angle $\psi$ to $\mathbf e$. Then $\mathbf e\cdot\mathbf l=\cos\psi$ and $\mathbf k\cdot\mathbf l=0$, so
\begin{equation}
|(\mathbf n\cdot\mathbf l)(\mathbf s\cdot\mathbf l)|=\frac{r}{1+r^2}\cos^2\psi .
\label{uni}
\end{equation}
An equibiaxial stress prefers no in-plane direction. It therefore seems natural to average over $\psi$. The average of $\cos^2\psi$ is $\tfrac12$, and the result is
\[
m\stackrel{?}{=}\frac12\,\frac{r}{1+r^2}=0.223 .
\]
For basal slip $\mathbf n\cdot\mathbf l=0$ at every $\psi$, and the same argument gives zero.

\section*{Where it fails}

The geometry and equation \eqref{uni} are correct. The fault is the average. A tension $\sigma$ along $\mathbf l$ has the stress tensor $\sigma\,\mathbf l\mathbf l$, whose trace is $\sigma$. Averaging over directions leaves the trace unchanged, so the averaged tensor is
\[
\left\langle\sigma\,\mathbf l\mathbf l\right\rangle=\tfrac12\,\sigma(\mathsf I-\mathbf k\mathbf k),
\]
where $\mathsf I$ is the unit tensor. The film carries $\sigma$ along both of two perpendicular axes, and its stress tensor has trace $2\sigma$. The average thus describes a film under half the stated stress.

The two loads act together, so their shear stresses must be added. For axes at $\psi$ and $\psi+90^\circ$, equation \eqref{uni} gives the factor $\cos^2\psi+\sin^2\psi=1$ in place of $\tfrac12$. Both contributions have the same sign, so nothing cancels. The basal result survives because half of zero is zero; its agreement with the correct value is no evidence for the method.

\section*{Solution of part (a)}

The stress tensor of the film is
\begin{equation}
\mathsf S=\sigma(\mathsf I-\mathbf k\mathbf k).
\label{S}
\end{equation}
It is a hydrostatic stress $\sigma$ together with a uniaxial stress $-\sigma$ along $c$. Because a slip direction lies in its slip plane, $\mathbf n\cdot\mathbf s=0$, and
\begin{equation}
\mathbf n\cdot\mathsf S\,\mathbf s
=\sigma\left[\mathbf n\cdot\mathbf s-(\mathbf n\cdot\mathbf k)(\mathbf s\cdot\mathbf k)\right]
=-\sigma(\mathbf n\cdot\mathbf k)(\mathbf s\cdot\mathbf k).
\label{master}
\end{equation}
The hydrostatic part exerts no shear. In-plane tension loads the slip systems as compression of equal size along $c$ would.

\paragraph{Basal slip.} Here $\mathbf n=\mathbf k$ and $\mathbf s\cdot\mathbf k=0$, so $m=0$. The stress acts along the basal planes, but it does not shear one plane over the next.

\paragraph{Second-order pyramidal slip.} Equations \eqref{n} and \eqref{s} give
\[
\mathbf n\cdot\mathbf k=\frac1{\sqrt{1+r^2}}=0.5239,\qquad
\mathbf s\cdot\mathbf k=\frac r{\sqrt{1+r^2}}=0.8518,
\]
and hence
\begin{equation}
m=\frac{r}{1+r^2}=\frac{1.626}{3.6439}=0.446 .
\label{m}
\end{equation}
The other five systems follow from this one by rotations of $60^\circ$ about $c$. Such rotations leave \eqref{S} unchanged, so all six have the same factor.

Since $\tan\theta=r$, equation \eqref{m} also reads $m=\tfrac12\sin2\theta$. Its distance from one half is
\[
\frac12-\frac r{1+r^2}=\frac{(1-r)^2}{2(1+r^2)}\ge0 ,
\]
so the largest possible value, $\tfrac12$, belongs to $r=1$. For very small $r$ the slip direction turns into the film plane; for very large $r$ the plane normal does. The factor vanishes in both limits.

\subsection*{Other slip systems}

Equation \eqref{master} gives zero for every slip direction of type $\langle11\bar20\rangle$, whether the plane is basal, prismatic or pyramidal, because $\mathbf s\cdot\mathbf k=0$. A slip direction with a component along $c$ is needed.

First-order pyramidal slip, $\{10\bar11\}\langle11\bar23\rangle$, has one. The normal of $(10\bar11)$ is parallel to $\mathbf a_1^*+\mathbf c^*$. As $|\mathbf a_1^*|=2/(\sqrt3\,a)$, the tangent of its angle to $\mathbf k$ is $2r/\sqrt3$, and $\mathbf n\cdot\mathbf k=(1+4r^2/3)^{-1/2}$. The length and $c$ component of the Burgers vector are as before, so
\[
m_1=\frac{r}{\sqrt{(1+r^2)(1+4r^2/3)}}=0.400 .
\]
This is below \eqref{m} because the first-order plane is steeper.

\subsection*{Unequal in-plane stresses}

Let $\mathsf S$ be any plane stress with $\mathsf S\mathbf k=0$. Basal slip still has zero resolved stress, since $\mathbf k\cdot\mathsf S\,\mathbf s=0$. For the pyramidal system, the terms of \eqref{n} and \eqref{s} along $\mathbf k$ drop out and
\[
\mathbf n\cdot\mathsf S\,\mathbf s=-\frac r{1+r^2}\;\mathbf e\cdot\mathsf S\,\mathbf e .
\]
Each system responds to the normal stress along its own $\mathbf e$. The six systems therefore need not stay equally loaded, whereas the basal zero needs only a uniform stress and a traction-free surface parallel to the basal plane.

\section*{Solution of part (b)}

As model inputs of the size typical for GaN, take the stiffnesses $C_{11}=390$, $C_{12}=145$, $C_{13}=106$, $C_{33}=398$ and $C_{44}=105$ GPa. The normal strain $\varepsilon_z$ follows from the absence of normal stress:
\[
0=2C_{13}\varepsilon+C_{33}\varepsilon_z
\quad\Rightarrow\quad
\varepsilon_z=-\frac{2C_{13}}{C_{33}}\,\varepsilon=+0.373\,\% .
\]
The in-plane stress is then
\[
\sigma=(C_{11}+C_{12})\varepsilon+C_{13}\varepsilon_z
=\left(C_{11}+C_{12}-\frac{2C_{13}^2}{C_{33}}\right)\varepsilon .
\]
The bracket is the biaxial modulus, $478.5$ GPa, so $\sigma=478.5\times(-0.0070)=-3.35$ GPa. The resolved shear stress has magnitude
\[
\tau=m|\sigma|=0.4462\times3.350=1.49\ \text{GPa}
\]
on the second-order pyramidal systems, $1.34$ GPa on the first-order ones and zero on the basal systems. The negative sign of $\sigma$ reverses the sense of slip compared with a film in tension.

Now consider a dislocation that crosses the film on a pyramidal plane. As this threading arm advances, it leaves a misfit dislocation at the interface. The slip plane has width $L=h/\sin\theta=58.7$ nm inside the film. An advance $dx$ sweeps the area $L\,dx$, on which the stress does the work $\tau bL\,dx$. With $m=\sin\theta\cos\theta$ and $b\cos\theta=a$, the driving force is
\begin{equation}
F=\tau bL=|\sigma|\sin\theta\cos\theta\;b\;\frac h{\sin\theta}=|\sigma|\,a\,h .
\label{F}
\end{equation}
Numerically, $F=3.350\times0.319\times50=53.4$ nN, since $1\ \text{GPa\,nm}^2=1$ nN.

An energy argument confirms the factor in \eqref{F}. Misfit lines at a large spacing $p$ change the mean strain along $\mathbf e$ by $a/p$, the in-plane part of $\mathbf b$ divided by the spacing. The derivative of the elastic energy density with respect to this strain is $\sigma$. To first order in $1/p$, the energy released per unit area is $|\sigma|h\,a/p$, which is $|\sigma|ah$ per unit length of line. The averaged Schmid factor $0.223$ would give half of this and violate the energy balance.

\section*{Solution of part (c)}

Each new length of misfit line costs energy, which acts as a drag on the arm. The line is parallel to $\mathbf k\times\mathbf e$ and so perpendicular to $\mathbf b$: it is an edge dislocation. Its energy is estimated with isotropic elasticity, shear modulus $G$ and Poisson ratio $\nu$. In polar coordinates about the line, with $\varphi$ measured from $\mathbf b$, try
\[
\sigma_{rr}=\sigma_{\varphi\varphi}=-\frac{D\sin\varphi}{\rho},\qquad
\sigma_{r\varphi}=\frac{D\cos\varphi}{\rho},
\]
where $\rho$ is the distance from the line. The forces balance, because the terms of the radial equation are $D\sin\varphi/\rho^2$ times $1-1+0$ and those of the angular equation are $D\cos\varphi/\rho^2$ times $-1-1+2$.

The constant $D$ follows from the displacements. In plane strain both normal strains equal $-K\sin\varphi/\rho$, with $K=D(1-2\nu)/2G$. Integration of $\varepsilon_{rr}=\partial_\rho u_r$ and $\varepsilon_{\varphi\varphi}=(u_r+\partial_\varphi u_\varphi)/\rho$ gives, up to a rigid motion,
\[
u_r=-K\sin\varphi\ln\rho+f'(\varphi),\qquad
u_\varphi=K\cos\varphi\,(1-\ln\rho)-f(\varphi).
\]
The shear relation $\rho^{-1}\partial_\varphi u_r+\partial_\rho u_\varphi-u_\varphi/\rho=\sigma_{r\varphi}/G$ then requires
\[
f''+f=\left(\frac DG+2K\right)\cos\varphi=\frac{2D(1-\nu)}{G}\cos\varphi ,
\]
which is solved by $f=D(1-\nu)\,\varphi\sin\varphi/G$. After one turn $u_r$ at $\varphi=0$ has grown by $2\pi D(1-\nu)/G$. This must equal $b$, so $D=Gb/[2\pi(1-\nu)]$.

The energy density in plane strain is
\[
w=\frac{\sigma_{rr}^2+\sigma_{\varphi\varphi}^2+2\sigma_{r\varphi}^2-\nu(\sigma_{rr}+\sigma_{\varphi\varphi})^2}{4G}
=\frac{D^2(2-4\nu\sin^2\varphi)}{4G\rho^2}.
\]
Its integral over $\varphi$ contains $4\pi(1-\nu)$. Integration of $w\rho\,d\rho$ from a core radius $r_0$ to the slip width $L$, which stands for the distance to the free surface, gives the energy per unit length
\begin{equation}
E=\frac{\pi(1-\nu)D^2}{G}\ln\frac L{r_0}=\frac{Gb^2}{4\pi(1-\nu)}\ln\frac L{r_0}.
\label{E}
\end{equation}

For $G$ take the stiffness of the crystal against simple shear $\gamma$ on the slip system. The strains along $\mathbf e$ and $\mathbf k$ are $-m\gamma$ and $+m\gamma$, and the shear between these axes is $\gamma(r^2-1)/(r^2+1)$, whose square is $(1-4m^2)\gamma^2$. Equating the energy density to $\tfrac12G\gamma^2$ gives
\[
G=m^2(C_{11}+C_{33}-2C_{13})+(1-4m^2)C_{44}=136\ \text{GPa}.
\]
With $b=0.609$ nm, the rough value $\nu=0.25$ and $r_0=b$, equation \eqref{E} gives $E=24.5$ nN at $h=50$ nm. This is $0.46$ of the driving force, so in this estimate the arm is driven forward. With the factor $0.223$ the driving force would be $26.7$ nN, and the same film would seem to lie close to balance.

Apart from a root at the scale of the core, where \eqref{E} has no meaning, the two forces are equal, $|\sigma|ah=E(h)$, at $h=18$ nm for $r_0=b$ and at $27$ nm for $r_0=b/4$. The core radius is not fixed by elasticity, so the estimate gives only the order of magnitude, about 20 nm. It also leaves out surface corrections to the dislocation field, full anisotropy and lattice friction.

For a surface exactly parallel to the basal plane, basal glide has no such thickness. Its driving force vanishes for every $h$, and its glide plane is parallel to the interface, so glide cannot carry a dislocation from the surface to the interface. In this model, uniform misfit stress alone sets no coherency limit through basal glide. This holds only at zero miscut, as shown below.

\section*{Comparison with real films}

The strain chosen is a plausible one for a thin GaN layer on a nitride template of different composition. Several assumptions hold only approximately in such layers.

\paragraph{Miscut.} If the surface normal $\mathbf q$ is tilted by $\delta$ towards an $a$ direction, then $\mathsf S=\sigma(\mathsf I-\mathbf q\mathbf q)$. For basal slip along the tilt, $m=(\mathbf q\cdot\mathbf k)(\mathbf q\cdot\mathbf s)=\cos\delta\sin\delta$. A miscut of $0.4^\circ$ gives $0.0070$, or $23$ MPa. The pyramidal factors spread from $0.443$ to $0.449$. The small basal factor does not make basal glide negligible in the energy balance. The tilted basal plane now cuts the interface and has width $h/\sin\delta$ in the film, about $7\ \mu$m here, so the force on the whole arm is $|\sigma|\cos\delta\sin\delta\;a\,h/\sin\delta=|\sigma|ah\cos\delta$, practically the pyramidal value. The line it leaves has $b=a$, with $b^2$ smaller by the factor $1+r^2$, so at this miscut the balance is reached below $10$ nm, earlier than for pyramidal glide. With a miscut, what holds basal glide back is not the energy but the small resolved stress, which must overcome lattice friction along a very long arm.

\paragraph{Change of axial ratio.} The coherency strain raises $c/a$ to $1.644$ and lowers the pyramidal factor to $0.444$. Heating an unstrained crystal by $1000$ K, with rough expansion coefficients of $5.6\times10^{-6}$ and $3.2\times10^{-6}$ K$^{-1}$ along $a$ and $c$, lowers $c/a$ from $1.626$ to $1.622$ and raises the factor to $0.447$.

\paragraph{Thermal stress.} This matters more. An expansion difference of $2\times10^{-6}$ K$^{-1}$ from a foreign substrate changes the stress by $0.96$ GPa over the same interval, which is $29\,\%$ of $|\sigma|$. The Schmid factor is hardly affected, but the driving force changes in proportion.

\paragraph{Friction and sources.} A Schmid factor measures how well a stress drives slip, not whether slip occurs. A film needs dislocations or sites that create them, and $\tau$ must overcome the lattice friction. Friction raises the thickness at which pyramidal glide begins; its size is not estimated here. Near film edges, pits and cracks the stress is no longer purely in-plane, and out-of-plane shear can then load the basal systems. The numerical output lists the main values used above.

\section*{Computed values}
\begin{verbatim}
c/a ratio: 1.626 (dimensionless)
lattice constant a: 0.319 nm
lattice constant c: 0.5187 nm
a+c Burgers vector length: 0.6089 nm
inclination of (11-22) to basal plane: 58.41 deg
normal component n.k: 0.5239 (dimensionless)
slip component s.k: 0.8518 (dimensionless)
Schmid factor, second-order pyramidal: 0.4462 (dimensionless)
Schmid factor, first-order a+c: 0.4004 (dimensionless)
Schmid factor, basal: 0.0000 (dimensionless)
number of second-order systems: 6 (count)
C11, C12, C13: 390, 145, 106 GPa
C33, C44: 398, 105 GPa
in-plane strain: -0.70 %
normal strain: 0.373 %
biaxial modulus: 478.5 GPa
film stress: -3.350 GPa
resolved stress, second-order pyramidal: 1.495 GPa
resolved stress, first-order a+c: 1.341 GPa
resolved stress, basal: 0.000 GPa
film thickness: 50 nm
slip-plane width in film: 58.70 nm
driving force on threading arm: 53.4 nN
shear stiffness of slip system: 136.1 GPa
Poisson ratio in line energy: 0.25 (dimensionless)
line-energy drag, core radius b: 24.5 nN
drag / driving force: 0.46 (dimensionless)
balance thickness, core radius b: 17.7 nm
balance thickness, core radius b/4: 26.7 nm
miscut: 0.4 deg
basal factor with miscut: 0.0070 (dimensionless)
basal stress with miscut: 23.4 MPa
lowest pyramidal factor with miscut: 0.4430 (dimensionless)
highest pyramidal factor with miscut: 0.4493 (dimensionless)
c/a in strained film: 1.6436 (dimensionless)
pyramidal factor in strained film: 0.4440 (dimensionless)
heating: 1000 K
expansion along a: 5.6 1e-6/K
expansion along c: 3.2 1e-6/K
c/a after heating: 1.6221 (dimensionless)
pyramidal factor after heating: 0.4467 (dimensionless)
substrate expansion difference: 2.0 1e-6/K
thermal stress change, magnitude: 0.957 GPa
\end{verbatim}
